**Grote–Hynes transmission from full-dimensional transition-state theory**

For a parabolic barrier of frequency $\omega_b$ coupled bilinearly to a harmonic bath, the program tests $\kappa=\lambda/\omega_b$, where $\lambda^2+\lambda\hat\gamma(\lambda)=\omega_b^2$ and $\hat\gamma$ is the Laplace transform of the friction kernel. It asserts the determinant identity symbolically for two bath modes and compares normal-mode products for 400 modes with the root at four friction strengths. It also asserts that the reactive flux from full-bath covariances agrees with a numerical solution of the memory equation and reaches $\lambda/\omega_b$ at late times. For a 12-mode bath, 200 tilted dividing planes all give a coefficient no smaller than that of the unstable-mode plane. For the model surface hop at 500 K with friction 5 ps⁻¹, the output gives $\kappa=0.890$ and a rate of about $2.4\times10^3$ s⁻¹ over one barrier. Trajectories on the full cosine potential give $0.894\pm0.005$ there, and $0.405\pm0.010$ against a predicted 0.421 at friction 40 ps⁻¹; the assertion allows for sampling error and a finite-barrier correction. Further output sizes the anharmonic and quantum corrections and the energy lost to the bath in one passage of the well.

## Check in Python

```python
"""Parabolic barrier coupled bilinearly to a harmonic bath.

Result under test: harmonic transition-state theory (TST) along the unstable
normal mode gives the rate  kappa * w0/(2 pi) * exp(-V/kT)  with
kappa = lam/wb  and  lam^2 + lam*ghat(lam) = wb^2  (Grote-Hynes).

Symbols: wb, w0  barrier and well angular frequencies (rad/ps)
         g0      low-frequency friction (1/ps);  wd  bath cutoff (rad/ps)
         ghat(s) = (2 g0/pi) arctan(wd/s), Laplace transform of the friction
         w, c    bath frequencies and couplings; K  mass-weighted Hessian
         V, kT   barrier and thermal energy (eV)
Coordinates are mass-weighted, in units sqrt(eV) ps.
"""
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy import integrate, linalg, optimize

pi = np.pi

# ---------- inputs: rough model values ----------
mass_u, spacing_nm, V, T = 57.0, 0.28, 0.90, 500.0
cutoff_THz, g_main, g_strong = 20.0, 5.0, 40.0

kT = C.k * T / C.e
hbar = C.hbar / C.e * 1e12                      # eV ps
mass = mass_u * C.atomic_mass
wb = pi / (spacing_nm * 1e-9) * np.sqrt(2 * V * C.e / mass) * 1e-12
w0 = wb                                         # cosine potential
wd = 2 * pi * cutoff_THz
kq = wb * np.sqrt(2 / V)                        # wave number of the cosine


def ghat(s, g0):
    return 2 * g0 / pi * np.arctan(wd / s)


def grote_hynes_root(g0):
    return optimize.brentq(lambda s: s * s + s * ghat(s, g0) - wb**2,
                           1e-9 * wb, wb, xtol=1e-13)


def make_bath(g0, n):
    w = (np.arange(n) + 0.5) * wd / n
    return w, w * np.sqrt(2 * g0 * wd / (n * pi))


def hessian(curvature, w, c):
    K = np.diag(np.concatenate(([curvature + np.sum(c**2 / w**2)], w**2)))
    K[0, 1:] = K[1:, 0] = -c
    return K


# ---------- determinant identity, symbolic, two bath modes ----------
s, t, B, a1, a2, c1, c2 = sp.symbols('s t B a1 a2 c1 c2', positive=True)
Ks = sp.Matrix([[-B**2 + c1**2/a1**2 + c2**2/a2**2, -c1, -c2],
                [-c1, a1**2, 0], [-c2, 0, a2**2]])
lap = sum(cc**2 / aa**2 * sp.laplace_transform(sp.cos(aa*t), t, s, noconds=True)
          for aa, cc in ((a1, c1), (a2, c2)))
target = (a1**2 + s**2) * (a2**2 + s**2) * (s**2 + s*lap - B**2)
assert sp.simplify((Ks + s**2 * sp.eye(3)).det() - target) == 0

# ---------- full-dimensional TST against the Grote-Hynes root ----------
n_modes = 400
scan = []
for g0 in (1.0, g_main, 10.0, g_strong):
    w, c = make_bath(g0, n_modes)
    ev_b = np.linalg.eigvalsh(hessian(-wb**2, w, c))
    assert np.sum(ev_b < 0) == 1
    lam_g = grote_hynes_root(g0)
    for well in (w0, 1.7 * w0):                 # kappa must not depend on well
        ev_w = np.linalg.eigvalsh(hessian(well**2, w, c))
        prefactor = np.exp(0.5 * (np.log(ev_w).sum() - np.log(ev_b[1:]).sum()))
        kappa_tst = prefactor / well
        assert abs(kappa_tst - lam_g / wb) < 1e-4
    kramers = np.sqrt(1 + (g0 / (2*wb))**2) - g0 / (2*wb)
    scan.append((g0, lam_g / wb, kappa_tst, kramers))

lam = grote_hynes_root(g_main)
kappa = lam / wb

# ---------- reactive flux: full-bath covariances vs memory equation ----------
w, c = make_bath(g_main, n_modes)
ev, U = np.linalg.eigh(hessian(-wb**2, w, c))
ev_well = np.linalg.eigvalsh(hessian(w0**2, w, c))


def flux_kappa(time):
    """Ensemble q(0)=0, thermal bath and momenta, exact linear propagation."""
    root = np.sqrt(ev.astype(complex))
    cos_part = np.cos(root * time).real
    sin_part = (np.sin(root * time) / root).real
    from_x = U @ (U[0] * cos_part)
    from_p = U @ (U[0] * sin_part)
    variance = np.sum((from_x[1:] / w)**2) + np.sum(from_p**2)
    return from_p[0] / np.sqrt(variance)


dt, steps = 0.0004, 500
grid = dt * np.arange(steps + 1)
kernel = 2 * g_main * wd / pi * np.sinc(wd * grid / pi)
chi, vel = np.zeros(steps + 1), np.zeros(steps + 1)
vel[0] = 1.0


def memory_force(n):
    prod = kernel[n::-1] * vel[:n + 1]
    return dt * (prod.sum() - 0.5 * (prod[0] + prod[-1])) if n else 0.0


for n in range(steps):
    acc = wb**2 * chi[n] - memory_force(n)
    vel[n+1] = vel[n] + dt * acc
    chi[n+1] = chi[n] + 0.5 * dt * (vel[n] + vel[n+1])
    acc_new = wb**2 * chi[n+1] - memory_force(n + 1)
    vel[n+1] = vel[n] + 0.5 * dt * (acc + acc_new)
    chi[n+1] = chi[n] + 0.5 * dt * (vel[n] + vel[n+1])
phi = 1 + wb**2 * integrate.cumulative_trapezoid(chi, grid, initial=0)
flux_rows = []
for n in (100, 200, 300, 500):
    from_memory = wb * chi[n] / np.sqrt(phi[n]**2 - 1)
    from_bath = flux_kappa(grid[n])
    assert abs(from_memory - from_bath) < 1e-3
    flux_rows.append((grid[n], from_bath, from_memory))
kappa_late = flux_kappa(0.6)
assert abs(kappa_late - kappa) < 1e-4

# ---------- tilted dividing planes ----------
rng = np.random.default_rng(7)
ws, cs = make_bath(20.0, 12)
K = hessian(-wb**2, ws, cs)
ev_s, U_s = np.linalg.eigh(K)
kappa_small = np.sqrt(-ev_s[0]) / wb
tilted = []
for _ in range(200):
    normal = U_s[:, 0] + 0.08 * rng.normal(size=13)
    normal /= np.linalg.norm(normal)
    P = linalg.null_space(normal[None, :])
    in_plane = np.linalg.eigvalsh(P.T @ K @ P)
    if in_plane[0] <= 0:
        continue                                # flux integral diverges
    from_det = np.exp(np.log(ws).sum() - 0.5 * np.log(in_plane).sum())
    formula = 1 / (wb * np.sqrt(-normal @ np.linalg.solve(K, normal)))
    assert abs(from_det / formula - 1) < 1e-6
    assert from_det >= kappa_small - 1e-9
    tilted.append(from_det)
assert len(tilted) > 20

# ---------- thermal width of q on the dividing plane ----------
overlap = 2 * g_main / pi * integrate.quad(
    lambda x: x**2 / (x**2 + lam**2)**2, 0, wd)[0]
u2 = 1 / (1 + overlap)
var_q = kT * (u2 / lam**2 - 1 / wb**2)
var_modes = kT * np.sum(U[0, 1:]**2 / ev[1:])
assert abs(var_q / var_modes - 1) < 1e-3
sigma_q = np.sqrt(var_q)
sigma_nm = sigma_q * kq * spacing_nm / (2 * pi)

# ---------- sizes of neglected effects ----------


def excess(q):                                  # cosine barrier minus parabola
    return 0.5 * V * (np.cos(kq * q) - 1) + 0.5 * wb**2 * q**2


plane_factor = integrate.quad(
    lambda z: np.exp(-z*z/2 - excess(sigma_q*z)/kT) / np.sqrt(2*pi), -8, 8)[0]
z_true = integrate.quad(lambda q: np.exp(-0.5*V*(1 - np.cos(kq*q))/kT),
                        -pi/kq, pi/kq, points=[0.0])[0]
well_factor = np.sqrt(2 * pi * kT) / w0 / z_true

nu = 2 * pi * kT / hbar * np.arange(1, 20001)
drag = nu**2 + nu * ghat(nu, g_main)
quantum = np.exp(np.sum(np.log((drag + w0**2) / (drag - wb**2))))


def log_sinhc(eigs):
    x = hbar * np.sqrt(eigs) / (2 * kT)
    return np.sum(np.log(np.sinh(x) / x))


xb = hbar * np.sqrt(-ev[0]) / (2 * kT)
quantum_modes = np.exp(log_sinhc(ev_well) - log_sinhc(ev[1:])) * xb / np.sin(xb)
assert abs(quantum - quantum_modes) < 1e-4
T_cross = hbar * lam / (2 * pi) * C.e / C.k

# energy lost in one passage from barrier top to next top, first order
action = integrate.quad(lambda q: np.sqrt(2*V) * np.sin(kq*q/2), 0, 2*pi/kq)[0]
loss = g_main * action
band = integrate.quad(lambda x: 2*V * (pi/wb / np.cosh(pi*x/(2*wb)))**2,
                      -wd, wd, points=[0.0])[0]
assert abs(g_main * band / (2*pi) / loss - 1) < 1e-3

# ---------- trajectories on the full cosine potential ----------


def trajectory_kappa(g0, n_traj=8000, n_bath=60, step=0.002, n_steps=600):
    """Start at q=0 with flux-weighted v>0; by symmetry kappa = <sign q(t)>."""
    wt, ct = make_bath(g0, n_bath)
    x = rng.normal(size=(n_bath, n_traj)) * (np.sqrt(kT) / wt)[:, None]
    p = rng.normal(size=(n_bath, n_traj)) * np.sqrt(kT)
    q = np.zeros(n_traj)
    v = np.sqrt(-2 * kT * np.log(1 - rng.random(n_traj)))
    shift = np.sum(ct**2 / wt**2)
    w2, cc = (wt**2)[:, None], ct[:, None]

    def kick(h):
        nonlocal v, p
        v += h * (wb**2 / kq * np.sin(kq * q) - shift * q + ct @ x)
        p -= (h * w2) * x
        p += (h * cc) * q

    kick(0.5 * step)
    for i in range(1, n_steps + 1):
        q += step * v
        x += step * p
        if i == n_steps // 2:
            middle = np.mean(np.sign(q))
        if i < n_steps:
            kick(step)
    end = np.mean(np.sign(q))
    return middle, end, np.sqrt((1 - end**2) / n_traj)


md_rows = []
for g0 in (g_main, g_strong):
    middle, end, err = trajectory_kappa(g0)
    expected = grote_hynes_root(g0) / wb
    # sampling error plus finite-barrier corrections of order kT/V
    assert abs(end - expected) < 4 * err + 0.5 * kT / V
    assert abs(end - middle) < 0.04
    md_rows.append((g0, expected, middle, end, err))

# ---------- rates over one chosen barrier ----------
rate_1d = w0 / (2 * pi) * 1e12 * np.exp(-V / kT)
rate = kappa * rate_1d

print(f"mass {mass_u:.0f} u, site spacing {spacing_nm:.2f} nm")
print(f"barrier {V:.2f} eV, temperature {T:.0f} K")
print(f"kT = {kT:.5f} eV, V/kT = {V/kT:.2f}")
print(f"friction g0 = {g_main:.1f} 1/ps, cutoff = {cutoff_THz:.1f} THz")
print(f"cutoff wd = {wd:.2f} rad/ps")
print(f"wb = w0 = {wb:.3f} rad/ps; wb/(2 pi) = {wb/(2*pi):.3f} THz")
print(f"ghat(lam) = {ghat(lam, g_main):.4f} 1/ps")
print(f"lam = {lam:.4f} 1/ps")
print(f"kappa = lam/wb = {kappa:.4f}")
print(f"1D TST rate = {rate_1d:.4e} 1/s")
print(f"Grote-Hynes rate = {rate:.4e} 1/s")
print(f"mean wait for this barrier = {1e3/rate:.4f} ms")
print("g0 (1/ps): kappa root, full TST, memoryless Kramers")
for row in scan:
    print("  %5.1f: %.5f  %.5f  %.5f" % row)
print("time (ps): kappa(t) full bath, memory equation")
for row in flux_rows:
    print("  %.3f: %.5f  %.5f" % row)
print(f"kappa(0.6 ps), full bath = {kappa_late:.5f}")
print("tilted planes, 12-mode bath, g0 = 20 1/ps:")
print(f"  unstable-mode plane kappa = {kappa_small:.4f}")
print(f"  {len(tilted)} finite-flux tilts: {min(tilted):.4f} to {max(tilted):.4f}")
print(f"squared q-weight of unstable mode u^2 = {u2:.5f}")
print(f"rms q on dividing plane = {sigma_nm:.5f} nm")
print(f"barrier anharmonicity factor on plane = {plane_factor:.5f}")
print(f"well anharmonicity factor = {well_factor:.5f}")
print(f"quantum factor, Matsubara product = {quantum:.5f}")
print(f"quantum factor, normal modes = {quantum_modes:.5f}")
print(f"tunnelling crossover temperature = {T_cross:.2f} K")
print(f"first-order energy loss, g0=5: {loss:.3f} eV = {loss/kT:.1f} kT")
print(f"first-order energy loss, g0=1: {action:.3f} eV = {action/kT:.1f} kT")
print("cosine trajectories, g0 (1/ps): Grote-Hynes, 0.6 ps, 1.2 ps, error")
for row in md_rows:
    print("  %5.1f: %.4f  %.4f  %.4f  %.4f" % row)
print("ALL CHECKS PASSED")
```

Running it gives:

```
mass 57 u, site spacing 0.28 nm
barrier 0.90 eV, temperature 500 K
kT = 0.04309 eV, V/kT = 20.89
friction g0 = 5.0 1/ps, cutoff = 20.0 THz
cutoff wd = 125.66 rad/ps
wb = w0 = 19.585 rad/ps; wb/(2 pi) = 3.117 THz
ghat(lam) = 4.5611 1/ps
lam = 17.4367 1/ps
kappa = lam/wb = 0.8903
1D TST rate = 2.6433e+03 1/s
Grote-Hynes rate = 2.3533e+03 1/s
mean wait for this barrier = 0.4249 ms
g0 (1/ps): kappa root, full TST, memoryless Kramers
    1.0: 0.97719  0.97719  0.97480
    5.0: 0.89031  0.89031  0.88046
   10.0: 0.79198  0.79198  0.77678
   40.0: 0.42055  0.42055  0.40808
time (ps): kappa(t) full bath, memory equation
  0.040: 0.95189  0.95190
  0.080: 0.91532  0.91532
  0.120: 0.89895  0.89896
  0.200: 0.89108  0.89108
kappa(0.6 ps), full bath = 0.89031
tilted planes, 12-mode bath, g0 = 20 1/ps:
  unstable-mode plane kappa = 0.6303
  200 finite-flux tilts: 0.6380 to 0.7832
squared q-weight of unstable mode u^2 = 0.89416
rms q on dividing plane = 0.00493 nm
barrier anharmonicity factor on plane = 0.99980
well anharmonicity factor = 0.98747
quantum factor, Matsubara product = 1.00748
quantum factor, normal modes = 1.00748
tunnelling crossover temperature = 21.20 K
first-order energy loss, g0=5: 0.919 eV = 21.3 kT
first-order energy loss, g0=1: 0.184 eV = 4.3 kT
cosine trajectories, g0 (1/ps): Grote-Hynes, 0.6 ps, 1.2 ps, error
    5.0: 0.8903  0.8942  0.8942  0.0050
   40.0: 0.4205  0.4065  0.4050  0.0102
ALL CHECKS PASSED
```
